# Can chemical ordering turn a bcc metal into an insulator?

**Question**

I am looking at intermetallic compounds as interconnect conductors. A random alloy scatters electrons because neighbouring sites have different energies. If the same atoms are ordered, the crystal is periodic again and Bloch electrons are not scattered by it. So chemical ordering should always improve metallic conduction.

To check this I took the simplest model I could think of: a bcc lattice with one s orbital per site, nearest-neighbour hopping and one electron per site. Ordering puts species A on the cube corners and species B on the body centres. What happens to the conduction, and how far can the answer be trusted for a real compound?

**Answer**

Your argument about scattering is right, but it assumes that the ordered crystal still has a partly filled band. In your model it does not: any difference between the site energies opens a gap over the whole Fermi surface.

**The bands**

Let $a$ be the cube edge, $-t$ the nearest-neighbour hopping amplitude with $t>0$, and let the electrons be independent. Measure energy from the mean of the two site energies, so that corners have energy $+D$ and centres $-D$, with $D>0$. The eight neighbours of a site lie at $(\pm a/2,\pm a/2,\pm a/2)$. The sum of their Bloch phases factorizes:

$$f(\mathbf k)=-t\sum_{\boldsymbol\delta}e^{i\mathbf k\cdot\boldsymbol\delta}
=-8t\cos\frac{k_xa}{2}\cos\frac{k_ya}{2}\cos\frac{k_za}{2}.$$

Start with equal sites, $D=0$. There is one band, $E=f(\mathbf k)$, running from $-8t$ to $8t$. For $\mathbf Q=(2\pi/a)(1,0,0)$ the first cosine changes sign, so

$$f(\mathbf k+\mathbf Q)=-f(\mathbf k).$$

Levels therefore come in pairs $\pm E$, and half filling puts the Fermi energy at zero. The Fermi surface is where a cosine vanishes: the planes $k_x=\pm\pi/a$, $k_y=\pm\pi/a$ and $k_z=\pm\pi/a$.

With $D>0$ the cell is a simple cube holding two sites. Every hop joins a corner to a centre, so

$$H(\mathbf k)=\begin{pmatrix}D&f\\ f&-D\end{pmatrix},\qquad
(D-E)(-D-E)-f^2=0 .$$

The product equals $E^2-D^2$, which gives

$$E_\pm(\mathbf k)=\pm\sqrt{D^2+f(\mathbf k)^2}.$$

The cell has two electrons, and one band holds two per cell with spin, so $E_-$ is full and $E_+$ is empty. The smallest value of $|E|$ is $D$, reached wherever $f=0$, that is, on the entire old Fermi surface. The gap is $2D$. Order has the wave vector $\mathbf Q$, which couples $f$ to $-f$; at the Fermi energy these two states are degenerate, and the coupling $D$ splits them by $2D$.

**Why no part of the Fermi surface escapes**

The result can be had without Bloch states. Write $H=T+DS$, where $T$ is the hopping and $S$ is $+1$ on corners and $-1$ on centres. Since $T$ changes the sublattice, $TS=-ST$. Then

$$H^2=T^2+D(TS+ST)+D^2S^2=T^2+D^2 .$$

As $T^2$ has no negative eigenvalue, every level obeys $|E|\ge D$. Now multiply $T$ by a number that grows from 0 to 1. At 0, half the levels are at $-D$ and half at $+D$; none can cross zero on the way, so half remain negative and are filled. This holds even if the nearest-neighbour bonds are unequal. The gap is then at least $2D$, with equality if $T$ has a zero-energy state, as it has here.

**From a gap to the loss of conduction**

A uniform field $F$ along $x$ shifts the wave vectors of electrons, of charge $-e$, at the rate $\dot q=-eF/\hbar$. If $E_{\rm tot}(q)$ is the energy of the occupied states after a shift $q$, the current density in volume $V$ is $j=-(e/\hbar V)\,\partial E_{\rm tot}/\partial q$, and hence

$$\frac{dj}{dt}=\frac{e^2F}{\hbar^2V}\frac{\partial^2E_{\rm tot}}{\partial q^2}.$$

The second derivative, called the Drude weight up to constants, measures free acceleration. For a full band it is the sum of $\partial^2E_-/\partial k_x^2$ over the zone. With $D>0$, $E_-$ is smooth and periodic, so the integral of this derivative over a period is zero. The perfect ordered crystal has no linear dc conduction at zero temperature.

For equal sites the occupied states have $f<0$, and differentiating the cosine twice gives $\partial^2f/\partial k_x^2=-a^2f/4=a^2|f|/4>0$. The weight is finite: electrons pass through the planes $f=0$. With order they are Bragg-reflected there.

The same quantity follows from second-order perturbation theory. With primes for derivatives in $q$, and per spin,

$$\frac{\partial^2E_{\rm tot}}{\partial q^2}=\sum_{n\,\rm occ}\Big[\langle n|H''|n\rangle-2\sum_{m\,\rm empty}\frac{|H'_{mn}|^2}{E_m-E_n}\Big].$$

Terms between two occupied states have cancelled, because exchanging them reverses the denominator. In a periodic cell of $6^3$ cubes with $t=0.30$ eV and $D=1.30$ eV, this sum divided by its first term is $-0.0016$. It is not quite zero because a finite cell samples the zone at separate points. For $D=0$ the ratio is 1.000.

**The fair comparison: the same atoms at random**

To say that ordering harmed conduction, one must show that the random alloy conducts. Let the field be $F\cos\omega t$. Its vector potential has amplitude $F/\omega$, so the part of the coupling that causes absorption has matrix element $(eF/2\omega)v_{mn}$, with $v=(i/\hbar)[H,x]$. The golden rule gives the transition rate

$$\frac{2\pi}{\hbar}\frac{e^2F^2}{4\omega^2}|v_{mn}|^2\,\delta(E_m-E_n-\hbar\omega).$$

Multiply by $\hbar\omega$ and by 2 for spin, sum over filled $n$ and empty $m$, and set the power equal to $V\sigma F^2/2$:

$$\sigma(\omega)=\frac{2\pi e^2}{V\omega}\sum_{n,m}|v_{mn}|^2\,\delta(E_m-E_n-\hbar\omega).$$

In the ordered crystal $E_m-E_n\ge2D$, so there is no absorption below $2D$.

I take $a=0.43$ nm, $t=0.30$ eV and a weak contrast $D=0.45$ eV, and average $\sigma$ over photon energies from 0 to 0.30 eV. These settings are the same for both arrangements. The ordered crystal has a gap of 0.90 eV and zero conductivity in this window. The random cells, with equal numbers of both species, give:

| Sites | Conductivity (S/m) | Level spacing at Fermi energy (eV) | Inverse participation ratio |
|---|---|---|---|
| 432 | $(1.66\pm0.08)\times10^5$ | 0.0059 | 0.0058 |
| 1024 | $(1.59\pm0.08)\times10^5$ | 0.0027 | 0.0024 |

The errors are standard errors over ten and three random cells, so the second is itself uncertain. The inverse participation ratio is $\sum_i|\psi_i|^4$, averaged over the twenty states nearest the Fermi energy; it falls as the cell grows if a state spreads over the cell. Both it and the level spacing fall roughly as the inverse number of sites, while the conductivity hardly changes. This is what a metal looks like at these sizes, though finite cells are evidence and not a proof. If the window average is taken as a rough dc value, the larger cells have a resistivity of $1/(1.59\times10^5\ \mathrm{S/m})$, about 630 µΩ cm. The figure depends on the window: in cells of 432 sites a window of 0.1 eV lowers the average conductivity by about 10%, and one of 0.6 eV raises it by 15 to 20%, so the resistivity is uncertain by roughly 100 µΩ cm. That is a poor metal, but its ordered counterpart is an insulator.

**What second neighbours do**

The second neighbours in bcc are only slightly farther away than the first. Give them the amplitude $-t_2$, equal on both sublattices. They join like sites, so they add the same energy to both bands:

$$\varepsilon_2=-2t_2(\cos k_xa+\cos k_ya+\cos k_za).$$

Put $v_i=1+\cos k_ia$, which lies between 0 and 2. Since $\cos^2(k_ia/2)=v_i/2$, we have $f^2=8t^2v_1v_2v_3$ and

$$E_\pm=6t_2-2t_2(v_1+v_2+v_3)\pm\sqrt{D^2+8t^2v_1v_2v_3}.$$

Take $t_2>0$ first. As a function of any one $v_i$, $E_+$ is a linear term plus the square root of a linear function, hence concave. Its minimum is at an end of the interval, and repeating this for each $v_i$ leaves the corners $v_i=0$ or 2. If at least one $v_i$ is zero, the lowest corner has the other two equal to 2, with energy $D-2t_2$. The remaining corner gives $\sqrt{D^2+64t^2}-6t_2$. The first is the lower if

$$4t_2\le\sqrt{D^2+64t^2}-D .$$

Both variable terms of $E_-$ decrease as $v_i$ grows, so its maximum is at $v_i=0$, with energy $6t_2-D$. Subtracting,

$$E_{\rm gap}=(D-2t_2)-(6t_2-D)=2D-8t_2 .$$

Reversing the sign of $t_2$ turns the spectrum upside down, so in general $t_2$ is replaced by $|t_2|$. Under the stated condition the gap survives for $|t_2|<D/4$. Beyond that the bands overlap, both are partly filled, and the ordered crystal is a metal again.

A rough rule, hopping proportional to the inverse square of distance, gives $t_2/t=(3a^2/4)/a^2=0.75$, or $t_2=0.225$ eV. For the weak contrast the limit is $0.45/4\approx0.11$ eV, and the formula gives $0.90-1.80=-0.90$ eV, an overlap. So with this estimate the weak-contrast insulator disappears, and your scattering argument applies again. Order still costs carriers: the upper band holds only about 0.14 electron per cube, and the Drude weight is about a third of its value for equal sites with the same $t_2$. The comparison in the table belongs to the nearest-neighbour model.

**A case with strong contrast: CsAu**

Caesium and gold are both metals, yet their 1:1 compound CsAu, which has this ordered structure, is a semiconductor. Its cube edge is roughly 0.43 nm and its gap roughly 2.6 eV. I set $D=1.30$ eV to match that gap, so the gap is an input, and keep the round value $t=0.30$ eV. The equal-site band is $16t=4.8$ eV wide. The filled band of the ordered crystal has width

$$\sqrt{1.30^2+(8\times0.30)^2}-1.30\approx1.43\ \text{eV}.$$

The charge transfer follows from $\partial E_-/\partial D=-D/\sqrt{D^2+f^2}$. This derivative is the occupation probability of the high site minus that of the low site. With two electrons per cell, the low site holds $1+D/\sqrt{D^2+f^2}$ electrons, averaged over the zone. The excess is 0.88 electron: in the model the compound is close to ionic.

With the $t_2$ estimate above, the gap shrinks to $2.60-1.80=0.80$ eV. It survives, but a correction of 1.8 eV is far from small. This smaller gap is indirect: the top of $E_-$ is at $(\pi,\pi,\pi)/a$ and the bottom of $E_+$ at $(\pi,0,0)/a$. Since $\varepsilon_2$ shifts both bands equally at each $\mathbf k$, the direct gap remains $2D=2.60$ eV. The fit therefore depends on which gap the 2.6 eV refers to. If it is the direct optical edge, $D=1.30$ eV still matches it. If it is the smallest gap, $D$ would have to rise to $(2.6+1.8)/2=2.2$ eV, and the direct gap to 4.4 eV. The assumption of equal $t_2$ for two such different atoms is crude, and p and d orbitals, spin-orbit coupling, lattice vibrations and explicit Coulomb forces are left out; $D$ is an effective value.

Would disorder restore conduction at this contrast? Six random cells of 432 sites suggest not. Their average conductivity in the same window is more than a hundred times smaller than the values in the table, both without and with $t_2$. No reliable value can be given, because the mean level spacings at the Fermi energy, 0.25 and 0.41 eV, are comparable to the window or larger. A few rare transitions then decide the average, and the printed standard errors mean little. In these cells the site contrast itself suppresses low-frequency conduction, even without order. They do not settle the limit of a large sample.

**Temperature, composition and field**

At 300 K the ideal strong-contrast crystal has about 1 thermal electron per cm³ with $t_2=0$, and about $7\times10^{12}$ cm⁻³ with the estimated $t_2$. An error in filling matters far more. One extra electron per thousand cubes gives

$$\frac{0.001}{(0.43\times10^{-7}\ \mathrm{cm})^3}\approx1.3\times10^{19}\ \mathrm{cm^{-3}}.$$

If these carriers are mobile, the material conducts like a doped semiconductor. Half filling is therefore an essential condition.

A strong field can also drive electrons across the gap. Near a plane $f=0$, the levels $\pm f$ cross and $D$ couples them. The Landau–Zener probability is $\exp[-2\pi D^2/(\hbar r)]$, where $r$ is the rate at which the level separation $2f$ changes. On the line $k_y=k_z=0$ the slope of $f$ at the crossing is $4ta$, so $r=8ta\,eF/\hbar$ and

$$P=e^{-F_0/F},\qquad F_0=\frac{\pi D^2}{4tea}.$$

Elsewhere on that plane the slope is smaller, and so is $P$. The formula needs $D\ll8t$. For $D=0.5t$ and $eFa=0.2t$ it gives 0.3747, and direct time evolution gives 0.3748. For the CsAu-like numbers $D/8t$ is 0.54, so $F_0\approx100$ MV/cm is a rough size. Even at 1 MV/cm the exponent is about $-100$, and this interband tunnelling is negligible. $F_0$ is not a breakdown field: real semiconductors break down at far lower fields through impact ionization and defects, which the model leaves out.

**What this means for choosing a conductor**

NiAl has the same ordered structure and is a metal. Its bands involve several orbitals per atom and are not a single half-filled s band, so the model does not describe it. For such compounds your expectation is a reasonable starting point: if order leaves a substantial Fermi surface, removing alloy scattering helps. However, order can also change the number and speed of the carriers, and scattering by lattice vibrations, surfaces and grain boundaries remains. Before relying on your expectation, ask whether the ordering wave vector joins large parts of the Fermi surface, and whether the filling places the Fermi energy in the resulting gap. The numerical output below gives the values used here.

## Calculated quantities

```
INPUTS
cube edge a (rough CsAu regime): 0.43 nm
hopping t (chosen): 0.30 eV
strong contrast D: 1.30 eV
weak contrast D: 0.45 eV
temperature: 300 K; kT: 0.02585 eV
ORDERED CRYSTAL, STRONG CONTRAST
width of equal-site band 16t: 4.80 eV
gap from real-space cell: 2.6000 eV
width of filled lower band: 1.429 eV
electrons moved to each low site: 0.883
Drude weight / <H''>, ordered, 6^3 cubes: -0.00162
Drude weight / <H''>, equal sites: 1.00000
thermal electrons, t2=0: 1.21e+00 cm^-3
filling error assumed: 0.001 electron per cube
carriers from it: 1.26e+19 cm^-3
tunnelling field F0: 103 MV/cm
tunnelling exponent F0/F at 1 MV/cm: 103
tunnelling test, evolved: 0.3748; formula: 0.3747
SECOND NEIGHBOURS
rough estimate t2: 0.225 eV; t2/t: 0.75
gap with t2, strong contrast: 0.800 eV
gap with t2, weak contrast: -0.900 eV (negative: overlap)
largest t2 keeping a gap, strong: 0.3250 eV
largest t2 keeping a gap, weak: 0.1125 eV
thermal electrons with t2, strong: 6.92e+12 cm^-3
ORDER AGAINST RANDOMNESS, WEAK CONTRAST, t2=0
photon-energy window: 0 to 0.30 eV
ordered gap: 0.90 eV
ordered conductivity in window: 0.0 S/m
random, 432 sites: conductivity 1.66e+05 S/m
  standard error: 7.6e+03 S/m
  level spacing at Fermi energy: 0.00587 eV
  inverse participation ratio: 0.00576
random, 1024 sites: conductivity 1.59e+05 S/m
  standard error: 7.5e+03 S/m
  level spacing at Fermi energy: 0.00270 eV
  inverse participation ratio: 0.00244
random resistivity, 1024 sites: 630 microohm cm
RANDOM CELLS, STRONG CONTRAST, 432 SITES
t2=0: conductivity 2.20e+02 S/m, error 1.8e+02 S/m
  level spacing at Fermi energy: 0.24729 eV
  inverse participation ratio: 0.03302
with t2: conductivity 1.12e-01 S/m, error 1.1e-01 S/m
  level spacing at Fermi energy: 0.40842 eV
  inverse participation ratio: 0.02550
```
